**Optical theorem at second Born order for a Yukawa potential**

The program tests $\operatorname{Im}f_2(0)=k\sigma_1/4\pi$ for $V=g\,e^{-\mu r}/r$, where $k$ is the wave number, $g$ the coupling, $\mu$ the inverse screening length, $f_2$ the second Born amplitude and $\sigma_1$ the first Born cross-section. It asserts that the first-order formulas agree with radial and angular quadrature, and that the second Born formula agrees with a momentum integral taken along a complex contour. Numerical phase shifts of the full Yukawa problem are asserted to reproduce the second-order amplitude at weak coupling, the linear and quadratic growth of the full amplitude's real and imaginary parts, and first-order absorption by an imaginary potential. Sums over Born phases are asserted to give both $f_1(0)$ and the missing imaginary part. For a 500 eV electron the output shows 0.079538 bohr on both sides of the identity, while the full Yukawa solution gives 0.08089 bohr. At 3 eV the full imaginary part is about four times the second Born value, so the identity does not guarantee accuracy. Estimates for atomic hydrogen show that inelastic scattering, absent from the model, would dominate the total cross-section at 500 eV.

## Numerical check

```python
# RESULT UNDER TEST (Hartree atomic units, electron mass 1):
# for V(r) = g exp(-mu r)/r the real first Born amplitude f1 obeys no
# same-order optical theorem; instead Im f2(0) = k sigma1/(4 pi), with
#   f1(q) = -2g/(mu^2+q^2),  f2(0) = 2g^2/[mu^2 (mu-2ik)],
#   sigma1 = 16 pi g^2/[mu^2 (mu^2+4k^2)].
# k: wave number; q: momentum transfer; g: coupling; mu: inverse screening
# length; f1, f2: first- and second-order scattering amplitudes.
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, simpson
from scipy.linalg import eigh
from scipy.special import spherical_jn, spherical_yn

bohr_nm = physical_constants['Bohr radius'][0] * 1e9
hartree_ev = physical_constants['Hartree energy in eV'][0]
rest_ev = physical_constants['electron mass energy equivalent in MeV'][0] * 1e6

energy_ev, bulk_ev, screening_nm, g = 500.0, 3.0, 0.037, -1.0
k = math.sqrt(2 * energy_ev / hartree_ev)
k_bulk = math.sqrt(2 * bulk_ev / hartree_ev)
mu = bohr_nm / screening_nm


def first_born(q, coupling):
    return -2 * coupling / (mu**2 + q**2)


def second_born_forward(wave_number, coupling):
    return 2 * coupling**2 / (mu**2 * (mu - 2j * wave_number))


def sigma_first(wave_number, coupling):
    return 16 * np.pi * coupling**2 / (mu**2 * (mu**2 + 4 * wave_number**2))


# First Born amplitude from its radial definition, at zero and finite q.
for q_test in (0.0, 2.3):
    radial = quad(lambda r: -2 * g * r * np.exp(-mu * r)
                  * np.sinc(q_test * r / np.pi), 0, 30, limit=300)[0]
    assert abs(radial - first_born(q_test, g)) < 1e-8

# Cross-section by quadrature over the scattering angle.
nodes, weights = np.polynomial.legendre.leggauss(200)
q_angle = k * np.sqrt(2 * (1 - nodes))
sigma_quad = 2 * np.pi * np.sum(weights * first_born(q_angle, g)**2)
sigma1 = sigma_first(k, g)
assert abs(sigma_quad / sigma1 - 1) < 1e-9


# Second Born integral: the outgoing-wave rule puts the pole just above the
# real p axis, so the path passes below it. The detour avoids all other poles.
def momentum_integrand(p):
    denominator = mu**2 + p[:, None]**2 + k**2 - 2 * k * p[:, None] * nodes
    angular = 2 * np.pi * np.sum(weights / denominator**2, axis=1)
    return p**2 * angular / (p**2 - k**2)


unit_nodes, unit_weights = (nodes + 1) / 2, weights / 2
corner = k - 0.5j * mu
contour = 0j
for start, end in ((0, corner), (corner, 2 * k)):
    path = start + (end - start) * unit_nodes
    contour += (end - start) * np.sum(unit_weights * momentum_integrand(path))
tail = 2 * k / unit_nodes + 0j
contour += np.sum(unit_weights * 2 * k / unit_nodes**2
                  * momentum_integrand(tail))
f2_quad = 2 * g**2 / np.pi**2 * contour
f2 = second_born_forward(k, g)
required = k * sigma_quad / (4 * np.pi)
assert abs(f2_quad - f2) < 1e-7
assert abs(f2_quad.imag - required) < 1e-7

# Full Yukawa phase shifts from the variable-phase radial equation.
step = 0.01
radius = 1e-6 + 0.5 * step * np.arange(5001)
orders = np.arange(91)
degeneracy = 2 * orders + 1


def free_waves(wave_number):
    x = wave_number * radius[:, None]
    with np.errstate(all='ignore'):
        regular = np.nan_to_num(x * spherical_jn(orders[None, :], x))
        irregular = x * spherical_yn(orders[None, :], x)
        # Deep inside the barrier the phase is zero to machine precision.
        irregular = np.where(np.abs(irregular) < 1e100, irregular, 0.0)
    return regular, irregular


def phase_shifts(wave_number, coupling, waves):
    regular, irregular = waves
    strength = -2 * coupling * np.exp(-mu * radius) / (radius * wave_number)

    def slope(i, phase):
        return strength[i] * (np.cos(phase) * regular[i]
                              - np.sin(phase) * irregular[i])**2

    phase = np.zeros(len(orders), dtype=strength.dtype)
    for i in range(0, len(radius) - 1, 2):
        s1 = slope(i, phase)
        s2 = slope(i + 1, phase + step * s1 / 2)
        s3 = slope(i + 1, phase + step * s2 / 2)
        s4 = slope(i + 2, phase + step * s3)
        phase = phase + step * (s1 + 2 * s2 + 2 * s3 + s4) / 6
    return phase


def forward_amplitude(wave_number, phase):
    return np.sum(degeneracy * np.expm1(2j * phase)) / (2j * wave_number)


waves = free_waves(k)
full = forward_amplitude(k, phase_shifts(k, g, waves))
weak = {c: forward_amplitude(k, phase_shifts(k, c, waves))
        for c in (-0.1, 0.1, -0.05)}
# Averaging over the sign of g removes odd orders and leaves f2 + O(g^4).
even_part = (weak[-0.1] + weak[0.1]) / (2 * 0.1**2)
f2_unit = second_born_forward(k, 1.0)
assert abs(even_part.imag / f2_unit.imag - 1) < 2e-3
assert abs(even_part.real / f2_unit.real - 1) < 1e-2
power_real = math.log2(weak[-0.1].real / weak[-0.05].real)
power_imag = math.log2(weak[-0.1].imag / weak[-0.05].imag)
assert abs(power_real - 1) < 0.02 and abs(power_imag - 2) < 0.02

# First-order phases explain both the real f1 and its missing imaginary part.
potential = 2 * g * np.exp(-mu * radius) / radius
born_phase = -simpson(potential[:, None] * waves[0]**2, x=radius, axis=0) / k
sum_linear = np.sum(degeneracy * born_phase) / k
sum_square = np.sum(degeneracy * born_phase**2) / k
assert abs(sum_linear / first_born(0, g) - 1) < 1e-5
assert abs(sum_square / f2.imag - 1) < 1e-5

# An absorbing potential must give first-order loss through Im f1(0).
absorber = -0.01j
absorbing_phase = phase_shifts(k, absorber, waves)
sigma_abs = np.pi / k**2 * np.sum(
    degeneracy * (1 - np.abs(np.exp(2j * absorbing_phase))**2))
sigma_abs_born = 4 * np.pi / k * first_born(0, absorber).imag
assert abs(sigma_abs / sigma_abs_born - 1) < 5e-3

# Slow bulk electron: low-order perturbation theory should fail.
bulk_full = forward_amplitude(k_bulk, phase_shifts(
    k_bulk, g, free_waves(k_bulk)))
bulk_born_imag = second_born_forward(k_bulk, g).imag
assert bulk_full.imag / bulk_born_imag > 1.5


# Omitted hydrogen physics: dipole pseudostates of the isolated atom.
def moment(power):
    return math.factorial(power) / 2**(power + 1)


size = 8
overlap, hamiltonian = np.zeros((size, size)), np.zeros((size, size))
for a in range(1, size + 1):
    for b in range(1, size + 1):
        overlap[a-1, b-1] = moment(a + b + 2)
        kinetic = 0.5 * ((a + 1) * (b + 1) * moment(a + b)
                         - (a + b + 2) * moment(a + b + 1)
                         + moment(a + b + 2))
        hamiltonian[a-1, b-1] = kinetic + moment(a + b) - moment(a + b + 1)
dipole = np.array([2 * moment(a + 3) / math.sqrt(3)
                   for a in range(1, size + 1)])
scale = 1 / np.sqrt(np.diag(overlap))
levels, states = eigh(hamiltonian * np.outer(scale, scale),
                      overlap * np.outer(scale, scale))
dipole_squared = (states.T @ (dipole * scale))**2
gaps = levels + 0.5
assert abs(np.sum(2 * gaps * dipole_squared) - 1) < 1e-6
polarizability = np.sum(2 * dipole_squared / gaps)
assert abs(polarizability - 4.5) < 1e-6
mean_gap = math.exp(np.sum(dipole_squared * np.log(gaps))
                    / np.sum(dipole_squared))


def form_factor(q):
    return 1 / (1 + q**2 / 4)**2


# Closure estimate of all inelastic channels, with a mean excitation cutoff.
sigma_inelastic = 8 * np.pi / k**2 * quad(
    lambda q: (1 - form_factor(q)**2) / q**3, mean_gap / k, 2 * k)[0]
sigma_static = 8 * np.pi / k**2 * quad(
    lambda q: (1 - form_factor(q))**2 / q**3, 1e-3, 2 * k)[0]
static_forward = 2 * (1 - form_factor(1e-3)) / 1e-3**2
polarization_forward = np.pi * polarizability * mean_gap / (4 * k)
exchange_forward = 2 / k**2

print(f"Electron energy: {energy_ev:.0f} eV")
print(f"Screening length: {screening_nm:.3f} nm")
print(f"Coupling g: {g:.1f} hartree bohr")
print(f"Wave number k: {k:.4f} bohr^-1")
print(f"Inverse screening length mu: {mu:.4f} bohr^-1")
print(f"First Born f1(0), real: {first_born(0, g):.5f} bohr")
print(f"First Born cross-section: {sigma1:.5f} bohr^2")
print(f"First Born cross-section: {sigma1 * bohr_nm**2:.4e} nm^2")
print(f"Required k sigma1/(4 pi): {required:.6f} bohr")
print(f"Second Born Re f2(0), contour: {f2_quad.real:.6f} bohr")
print(f"Second Born Im f2(0), contour: {f2_quad.imag:.6f} bohr")
print(f"Second Born Im f2(0), formula: {f2.imag:.6f} bohr")
print(f"Im f2(0), converted: {f2.imag * bohr_nm:.4e} nm")
print(f"Ratio |f2(0)/f1(0)|: {abs(f2 / first_born(0, g)):.4f} (no unit)")
print(f"Full Yukawa Re f(0): {full.real:.5f} bohr")
print(f"Full Yukawa Im f(0): {full.imag:.5f} bohr")
print(f"Full/second-order Im f(0): {full.imag / f2.imag:.4f} (no unit)")
print(f"Full Yukawa cross-section: {4*np.pi*full.imag/k:.5f} bohr^2")
print(f"Coupling power of Re f(0): {power_real:.4f} (no unit)")
print(f"Coupling power of Im f(0): {power_imag:.4f} (no unit)")
print(f"Born phase, l=0: {born_phase[0]:.4f} rad")
print(f"Sum (2l+1) Born phase/k: {sum_linear:.5f} bohr")
print(f"Sum (2l+1) Born phase^2/k: {sum_square:.6f} bohr")
print(f"Absorber coupling: {absorber.imag:.3f} i hartree bohr")
print(f"Absorption cross-section, full: {sigma_abs:.6f} bohr^2")
print(f"Absorption cross-section, Born: {sigma_abs_born:.6f} bohr^2")
print(f"Bulk electron energy: {bulk_ev:.0f} eV")
print(f"Bulk wave number: {k_bulk:.4f} bohr^-1")
bulk_ratio = abs(second_born_forward(k_bulk, g) / first_born(0, g))
print(f"Bulk ratio |f2(0)/f1(0)|: {bulk_ratio:.4f} (no unit)")
print(f"Bulk second Born Im f2(0): {bulk_born_imag:.4f} bohr")
print(f"Bulk full Yukawa Im f(0): {bulk_full.imag:.4f} bohr")
print(f"Hydrogen static f1(0): {static_forward:.4f} bohr")
print(f"Hydrogen static Born cross-section: {sigma_static:.4f} bohr^2")
print(f"Hydrogen polarizability: {polarizability:.4f} bohr^3")
print(f"Hydrogen log-mean excitation: {mean_gap * hartree_ev:.2f} eV")
print(f"Inelastic estimate: {sigma_inelastic:.3f} bohr^2")
print(f"Inelastic/model elastic: {sigma_inelastic/sigma1:.1f} (no unit)")
print(f"Inelastic part of Im f(0): {k*sigma_inelastic/(4*np.pi):.3f} bohr")
print(f"Polarization amplitude, low by about a factor of two: {polarization_forward:.2f} bohr")
print(f"Exchange amplitude, Ochkur size: {exchange_forward:.3f} bohr")
print(f"Kinetic/rest energy: {energy_ev/rest_ev:.2e} (no unit)")
print("success")
```

Output:

```
Electron energy: 500 eV
Screening length: 0.037 nm
Coupling g: -1.0 hartree bohr
Wave number k: 6.0621 bohr^-1
Inverse screening length mu: 1.4302 bohr^-1
First Born f1(0), real: 0.97776 bohr
First Born cross-section: 0.16488 bohr^2
First Born cross-section: 4.6170e-04 nm^2
Required k sigma1/(4 pi): 0.079538 bohr
Second Born Re f2(0), contour: 0.009383 bohr
Second Born Im f2(0), contour: 0.079538 bohr
Second Born Im f2(0), formula: 0.079538 bohr
Im f2(0), converted: 4.2090e-03 nm
Ratio |f2(0)/f1(0)|: 0.0819 (no unit)
Full Yukawa Re f(0): 0.97688 bohr
Full Yukawa Im f(0): 0.08089 bohr
Full/second-order Im f(0): 1.0170 (no unit)
Full Yukawa cross-section: 0.16767 bohr^2
Coupling power of Re f(0): 1.0006 (no unit)
Coupling power of Im f(0): 2.0023 (no unit)
Born phase, l=0: 0.3537 rad
Sum (2l+1) Born phase/k: 0.97776 bohr
Sum (2l+1) Born phase^2/k: 0.079538 bohr
Absorber coupling: -0.010 i hartree bohr
Absorption cross-section, full: 0.020235 bohr^2
Absorption cross-section, Born: 0.020268 bohr^2
Bulk electron energy: 3 eV
Bulk wave number: 0.4696 bohr^-1
Bulk ratio |f2(0)/f1(0)|: 0.5845 (no unit)
Bulk second Born Im f2(0): 0.3137 bohr
Bulk full Yukawa Im f(0): 1.2417 bohr
Hydrogen static f1(0): 1.0000 bohr
Hydrogen static Born cross-section: 0.1971 bohr^2
Hydrogen polarizability: 4.5000 bohr^3
Hydrogen log-mean excitation: 12.64 eV
Inelastic estimate: 1.859 bohr^2
Inelastic/model elastic: 11.3 (no unit)
Inelastic part of Im f(0): 0.897 bohr
Polarization amplitude, low by about a factor of two: 0.27 bohr
Exchange amplitude, Ochkur size: 0.054 bohr
Kinetic/rest energy: 9.78e-04 (no unit)
success
```
